# Fermi energy of a two-dimensional electron gas: a program that tests the result

```python
"""Fermi energy of a two-dimensional electron gas at zero temperature.

Result under test: E_F = pi*n/m above the edge of the only occupied subband
(Hartree atomic units), about 0.12 eV for m = 0.2 and n = 1e13 cm^-2.
  m      isotropic in-plane effective mass, in electron masses
  n      sheet density, two spin states per wavevector, one valley
  k_F    Fermi wavevector, sqrt(2*pi*n)
  dos    density of states per area, m/pi, both spins included
  gap    distance from the first to the second subband edge
The formulas are compared with explicit filling of plane-wave levels
in a periodic square box.
"""
import numpy as np
from scipy import constants as const

hartree_ev = const.physical_constants["Hartree energy in eV"][0]
bohr_m = const.physical_constants["Bohr radius"][0]

mass = 0.2
density_cm2 = 1.0e13
density = density_cm2 * 1.0e4 * bohr_m**2

# Derived formulas
k_fermi = np.sqrt(2.0 * np.pi * density)
e_fermi = np.pi * density / mass
dos = mass / np.pi


def box_levels(electrons):
    """Side of the box, and sorted |k| of its plane waves."""
    side = np.sqrt(electrons / density)
    # The integer grid extends well beyond the filled region.
    largest = int(0.8 * np.sqrt(electrons)) + 3
    i = np.arange(-largest, largest + 1)
    squares = np.sort((i[:, None]**2 + i[None, :]**2).ravel())
    # Keep only the disc in which the list of wavevectors is complete.
    squares = squares[squares <= largest**2]
    return side, 2.0 * np.pi / side * np.sqrt(squares)


# Plane-wave energies on a ring, from a finite-difference Hamiltonian
ring_length, points = 100.0, 400
step = ring_length / points
identity = np.eye(points)
laplacian = (np.roll(identity, 1, axis=0) + np.roll(identity, -1, axis=0)
             - 2.0 * identity) / step**2
ring_numeric = np.linalg.eigvalsh(-laplacian / (2.0 * mass))[:7]
ring_integers = np.array([0, 1, 1, 2, 2, 3, 3])
ring_formula = (2.0 * np.pi * ring_integers / ring_length)**2 / (2.0 * mass)
# Relative grid error is (k*step)^2/12, below 2e-4 here.
assert np.allclose(ring_numeric, ring_formula, rtol=1e-3, atol=1e-8)

# Highest filled level of finite boxes at the same density
box_sizes = (2000, 20000, 200000)
box_tops = []
for electrons in box_sizes:
    side, wavevectors = box_levels(electrons)
    k_top = wavevectors[electrons // 2 - 1]
    box_tops.append(k_top**2 / (2.0 * mass))
# The remaining deviation comes from the discreteness of the box levels.
assert abs(k_top / k_fermi - 1.0) < 2e-3
assert abs(box_tops[-1] / e_fermi - 1.0) < 2e-3

# Density of states counted in equal energy windows of the largest box
energies = wavevectors**2 / (2.0 * mass)
edges_ev = np.array([0.0, 0.03, 0.06, 0.09, 0.12])
edges = edges_ev / hartree_ev
assert energies[-1] > edges[-1]
counts, _ = np.histogram(energies, bins=edges)
dos_counted = 2.0 * counts / (np.diff(edges) * side**2)
assert np.allclose(dos_counted, dos, rtol=1e-2)

# Unit conversion checked by a separate evaluation in SI units
e_fermi_si = (np.pi * const.hbar**2 * density_cm2 * 1.0e4
              / (mass * const.m_e))
e_fermi_ev = e_fermi * hartree_ev
assert abs(e_fermi_si / const.e / e_fermi_ev - 1.0) < 1e-7
assert round(e_fermi_ev, 2) == 0.12

# A second subband of equal mass: fill the merged list of levels
gaps_ev = (0.15, 0.06)
two_band_rows = []
for gap_ev in gaps_ev:
    gap = gap_ev / hartree_ev
    merged = np.sort(np.concatenate([energies, energies + gap]))
    top = merged[box_sizes[-1] // 2 - 1]
    upper_share = 2.0 * np.sum(energies + gap <= top) / box_sizes[-1]
    if gap >= e_fermi:
        predicted = e_fermi
        assert upper_share == 0.0
    else:
        predicted = 0.5 * (e_fermi + gap)
        assert upper_share > 0.0
    assert abs(top / predicted - 1.0) < 3e-3
    two_band_rows.append((gap_ev, top, predicted, upper_share))

print(f"effective mass: {mass:.1f} electron masses")
print(f"sheet density: {density_cm2:.1e} cm^-2")
print(f"Bohr radius: {bohr_m:.5e} m")
print(f"hartree: {hartree_ev:.4f} eV")
print(f"sheet density: {density:.4e} bohr^-2")
print(f"Fermi wavevector: {k_fermi:.5f} bohr^-1")
print(f"density of states m/pi: {dos:.5f} hartree^-1 bohr^-2")
print(f"Fermi energy above subband edge: {e_fermi:.4e} hartree")
print(f"Fermi energy above subband edge: {e_fermi_ev:.4f} eV")
print("Highest filled level of a periodic box:")
for electrons, top in zip(box_sizes, box_tops):
    print(f"  {electrons} electrons: {top * hartree_ev:.5f} eV")
print("Counted density of states (hartree^-1 bohr^-2):")
for low, high, value in zip(edges_ev[:-1], edges_ev[1:], dos_counted):
    print(f"  window {low:.2f} to {high:.2f} eV: {value:.5f}")
print("With a second subband of equal mass:")
for gap_ev, top, predicted, share in two_band_rows:
    print(f"  subband spacing: {gap_ev:.2f} eV")
    print(f"    Fermi energy, counted: {top * hartree_ev:.4f} eV")
    print(f"    Fermi energy, formula: {predicted * hartree_ev:.4f} eV")
    print(f"    electrons in upper subband: {100 * share:.1f} percent")
print("PASS")
```

Printed output:

```
effective mass: 0.2 electron masses
sheet density: 1.0e+13 cm^-2
Bohr radius: 5.29177e-11 m
hartree: 27.2114 eV
sheet density: 2.8003e-04 bohr^-2
Fermi wavevector: 0.04195 bohr^-1
density of states m/pi: 0.06366 hartree^-1 bohr^-2
Fermi energy above subband edge: 4.3987e-03 hartree
Fermi energy above subband edge: 0.1197 eV
Highest filled level of a periodic box:
  2000 electrons: 0.12033 eV
  20000 electrons: 0.11962 eV
  200000 electrons: 0.11967 eV
Counted density of states (hartree^-1 bohr^-2):
  window 0.00 to 0.03 eV: 0.06373
  window 0.03 to 0.06 eV: 0.06367
  window 0.06 to 0.09 eV: 0.06352
  window 0.09 to 0.12 eV: 0.06375
With a second subband of equal mass:
  subband spacing: 0.15 eV
    Fermi energy, counted: 0.1197 eV
    Fermi energy, formula: 0.1197 eV
    electrons in upper subband: 0.0 percent
  subband spacing: 0.06 eV
    Fermi energy, counted: 0.0898 eV
    Fermi energy, formula: 0.0898 eV
    electrons in upper subband: 24.9 percent
PASS
```
